# Gap and effective mass of a 1.5 nm semiconducting nanotube: a program that tests the result

```python
# Result under test: a semiconducting carbon nanotube of diameter d, made by
# rolling a sheet with Dirac bands of velocity v, has
#   gap  E_g = 4 hbar v / (3 d),   band-edge mass  m* = 2 hbar / (3 d v).
# Symbols: k = wavevector along the axis, k_perp = wavevector around the tube
# measured from the Dirac point, Delta = half gap, t = pi hopping energy,
# a = graphene lattice constant. Lengths in nm and energies in eV.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

hbar, e, m0 = const.hbar, const.e, const.m_e
v = 1.0e6                        # m/s
d = 1.5                          # nm
hv = hbar * v / e * 1e9          # eV nm
a = 0.246                        # nm, rough lattice constant
bond = a / np.sqrt(3)
t = 2 * hv / (np.sqrt(3) * a)    # hopping that gives the cone velocity v


def gap_formula(diameter):
    return 4 * hv / (3 * diameter)


def mass_formula(diameter):
    """Mass in units of the free electron mass."""
    return 2 * hbar / (3 * diameter * 1e-9 * v) / m0


def mass_from_curvature(second_derivative):
    """Second derivative of E(k) in eV nm^2 -> mass / m0."""
    return hbar**2 / (second_derivative * e * 1e-18) / m0


# --- Offset of the allowed lines from the Dirac point, from the lattice ---
a1 = a * np.array([1.0, 0.0])
a2 = a * np.array([0.5, np.sqrt(3) / 2])
K = np.array([4 * np.pi / (3 * a), 0.0])
neighbours = bond * np.array([[0, 1], [np.sqrt(3) / 2, -0.5],
                              [-np.sqrt(3) / 2, -0.5]])
assert abs(np.exp(1j * neighbours @ K).sum()) < 1e-12  # K is a Dirac point
tubes_checked = 0
for n in range(5, 26):
    for m in range(0, n + 1):
        C = n * a1 + m * a2
        length = np.linalg.norm(C)
        turns = K @ C / (2 * np.pi)
        offset = 2 * np.pi * abs(turns - np.round(turns)) / length
        expected = 0.0 if (n - m) % 3 == 0 else 2 / (3 * length / np.pi)
        assert abs(offset - expected) < 1e-9
        tubes_checked += 1

# --- Dirac matrix: gap and mass by diagonalization and differences ---
k_perp = 2 / (3 * d)
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])


def dirac_levels(k):
    return np.linalg.eigvalsh(hv * (k_perp * sx + k * sy))


h = 1e-3 * k_perp
low, high = dirac_levels(0.0)
gap = high - low
delta = gap / 2
curv = (dirac_levels(h)[1] - 2 * high + dirac_levels(-h)[1]) / h**2
curv_hole = -(dirac_levels(h)[0] - 2 * low + dirac_levels(-h)[0]) / h**2
mass = mass_from_curvature(curv)
assert abs(gap / gap_formula(d) - 1) < 1e-10
assert abs(mass / mass_formula(d) - 1) < 1e-5   # finite-difference error
assert abs(mass_from_curvature(curv_hole) / mass - 1) < 1e-5
assert abs(gap * e / (2 * v**2) / m0 / mass - 1) < 1e-5


# --- Atom-by-atom zigzag tubes (n,0) ---
def tube_bonds(n):
    """Bonded pairs i, j with flat and rolled unit vectors, axial steps."""
    period, around = 3 * bond, n * a
    xs, ys = [], []
    for c in range(n):
        xs += [c * a, c * a, (c + 0.5) * a, (c + 0.5) * a]
        ys += [0.0, bond, 1.5 * bond, 2.5 * bond]
    x, y = np.array(xs), np.array(ys)
    dx = x[None, :] - x[:, None]
    dy = y[None, :] - y[:, None]
    dx -= around * np.round(dx / around)
    dy -= period * np.round(dy / period)
    i, j = np.nonzero(abs(np.hypot(dx, dy) - bond) < 1e-6)
    assert len(i) == 3 * len(x)                 # three bonds per atom
    step = dy[i, j]
    flat = np.stack([dx[i, j], step, 0 * step], axis=1)
    R = around / (2 * np.pi)
    px, pz = R * np.cos(x / R), R * np.sin(x / R)
    rolled = np.stack([px[j] - px[i], step, pz[j] - pz[i]], axis=1)
    flat /= np.linalg.norm(flat, axis=1)[:, None]
    rolled /= np.linalg.norm(rolled, axis=1)[:, None]
    return i, j, flat, rolled, step


def pi_conduction(n, k):
    """Conduction levels of the pi-only tube, lowest first."""
    i, j, _, _, step = tube_bonds(n)
    H = np.zeros((4 * n, 4 * n), complex)
    H[i, j] = -t * np.exp(1j * k * step)
    return np.linalg.eigvalsh(H)[2 * n:]


def pi_tube(n):
    """Diameter, gap, mass/m0 and ratio of second to first band edge."""
    diameter = n * a / np.pi
    dk = 0.02 * 2 / (3 * diameter)
    edge = pi_conduction(n, 0.0)
    second = 2 * (pi_conduction(n, dk)[0] - edge[0]) / dk**2
    return (diameter, 2 * edge[0], mass_from_curvature(second),
            edge[2] / edge[0])                  # each edge is doubly degenerate


tb = {n: pi_tube(n) for n in (19, 20, 76)}
gap_dev = {n: r[1] / gap_formula(r[0]) - 1 for n, r in tb.items()}
mass_dev = {n: r[2] / mass_formula(r[0]) - 1 for n, r in tb.items()}
# Fourfold diameter: warping corrections must fall about fourfold (1/d law,
# with higher powers of 1/d still visible at the smaller diameter).
assert 3 < gap_dev[19] / gap_dev[76] < 5
assert 3 < mass_dev[19] / mass_dev[76] < 5
assert abs(gap_dev[76]) < 0.01 and abs(mass_dev[76]) < 0.04
assert gap_dev[19] * gap_dev[20] < 0 and mass_dev[19] * mass_dev[20] < 0
assert abs(tb[76][3] - 2) < 0.05

# --- Curvature: s and p orbitals, rough round couplings in eV ---
E_s, V_ss, V_sp, V_pp_sigma, V_pp_pi = -7.0, -4.5, 5.0, 6.0, -t


def sp_gap(n, rolled):
    i, j, flat_u, rolled_u, _ = tube_bonds(n)
    u = rolled_u if rolled else flat_u
    block = np.zeros((len(i), 4, 4))
    block[:, 0, 0] = V_ss
    block[:, 0, 1:] = V_sp * u
    block[:, 1:, 0] = -V_sp * u
    block[:, 1:, 1:] = (V_pp_pi * np.eye(3) + (V_pp_sigma - V_pp_pi)
                        * u[:, :, None] * u[:, None, :])
    H = np.zeros((4 * n, 4, 4 * n, 4))
    H[i, :, j, :] = block
    atoms = np.arange(4 * n)
    H[atoms, 0, atoms, 0] = E_s
    H = H.reshape(16 * n, 16 * n)
    assert np.allclose(H, H.T)
    levels = np.linalg.eigvalsh(H)
    return levels[8 * n] - levels[8 * n - 1]    # four electrons per atom


assert abs(sp_gap(19, False) - tb[19][1]) < 1e-8  # flat: pi states decouple
shift = {n: sp_gap(n, True) - 2 * pi_conduction(n, 0.0)[0]
         for n in (19, 20, 40, 41)}
# Curvature must fade faster than 1/d; both tube families are included.
assert (max(abs(shift[40]), abs(shift[41]))
        < 0.4 * max(abs(shift[19]), abs(shift[20])))

# --- Nonparabolicity: parabola evaluated at the true wavevector ---
kT = const.k * 300 / e


def parabola_energy(kinetic):
    k = brentq(lambda q: dirac_levels(q)[1] - delta - kinetic, 0, 5)
    return (hbar * k * 1e9)**2 / (2 * mass * m0) / e


for kinetic in (kT, 0.1):
    predicted = kinetic * (1 + kinetic / (2 * delta))
    assert abs(parabola_energy(kinetic) / predicted - 1) < 1e-4

# --- Interaction scale ---
eps_r = 4.0                                     # rough surroundings
coulomb = e / (4 * np.pi * const.epsilon_0 * eps_r * d * 1e-9)

print(f"diameter d = {d:.1f} nm")
print(f"velocity v = {v:.1e} m/s")
print(f"hbar v = {hv:.4f} eV nm")
print(f"smallest k_perp = {k_perp:.4f} 1/nm")
print(f"half gap Delta = {delta:.4f} eV")
print(f"gap E_g = {gap:.4f} eV = {gap * e:.3e} J")
print(f"band-edge mass m* = {mass:.4f} m0 = {mass * m0:.3e} kg")
print(f"second subband edge (Dirac) = {hv * 4 / (3 * d):.4f} eV")
print(f"chiralities checked for line offset = {tubes_checked}")
print(f"lattice constant a (rough) = {a:.3f} nm")
print(f"hopping t matching v = {t:.3f} eV")
for n in (19, 20, 76):
    D, g, mm, ratio = tb[n]
    print(f"({n},0) diameter = {D:.3f} nm")
    print(f"({n},0) gap: tight binding {g:.4f} eV, "
          f"Dirac {gap_formula(D):.4f} eV, deviation {100*gap_dev[n]:.1f} %")
    print(f"({n},0) mass: tight binding {mm:.4f} m0, "
          f"Dirac {mass_formula(D):.4f} m0, deviation {100*mass_dev[n]:.1f} %")
    print(f"({n},0) second edge / first edge = {ratio:.3f}")
print(f"rough s,p couplings: E_s {E_s}, V_ss {V_ss}, V_sp {V_sp}, "
      f"V_pp_sigma {V_pp_sigma}, V_pp_pi {V_pp_pi:.2f} eV")
for n in (19, 20, 40, 41):
    print(f"({n},0) gap shift from curvature = {1000*shift[n]:.1f} meV")
print(f"relative permittivity (rough) = {eps_r:.0f}")
print(f"Coulomb scale at distance d = {coulomb:.3f} eV")
print(f"Coulomb scale / gap = {coulomb / gap:.2f}")
print(f"thermal energy at 300 K = {1000*kT:.2f} meV")
print(f"parabola energy at true kinetic energy kT = "
      f"{1000*parabola_energy(kT):.2f} meV")
print(f"parabola excess at kT = {100*(parabola_energy(kT)/kT - 1):.1f} %")
print(f"parabola energy at true kinetic energy 0.1 eV = "
      f"{parabola_energy(0.1):.4f} eV")
print(f"parabola excess at 0.1 eV = "
      f"{100*(parabola_energy(0.1)/0.1 - 1):.1f} %")
print("done: every assertion held")
```

It prints:

```
diameter d = 1.5 nm
velocity v = 1.0e+06 m/s
hbar v = 0.6582 eV nm
smallest k_perp = 0.4444 1/nm
half gap Delta = 0.2925 eV
gap E_g = 0.5851 eV = 9.374e-20 J
band-edge mass m* = 0.0515 m0 = 4.687e-32 kg
second subband edge (Dirac) = 0.5851 eV
chiralities checked for line offset = 336
lattice constant a (rough) = 0.246 nm
hopping t matching v = 3.090 eV
(19,0) diameter = 1.488 nm
(19,0) gap: tight binding 0.5802 eV, Dirac 0.5899 eV, deviation -1.6 %
(19,0) mass: tight binding 0.0466 m0, Dirac 0.0519 m0, deviation -10.1 %
(19,0) second edge / first edge = 2.094
(20,0) diameter = 1.566 nm
(20,0) gap: tight binding 0.5686 eV, Dirac 0.5604 eV, deviation 1.5 %
(20,0) mass: tight binding 0.0551 m0, Dirac 0.0493 m0, deviation 11.8 %
(20,0) second edge / first edge = 1.908
(76,0) diameter = 5.951 nm
(76,0) gap: tight binding 0.1469 eV, Dirac 0.1475 eV, deviation -0.4 %
(76,0) mass: tight binding 0.0126 m0, Dirac 0.0130 m0, deviation -2.7 %
(76,0) second edge / first edge = 2.024
rough s,p couplings: E_s -7.0, V_ss -4.5, V_sp 5.0, V_pp_sigma 6.0, V_pp_pi -3.09 eV
(19,0) gap shift from curvature = -34.9 meV
(20,0) gap shift from curvature = 18.7 meV
(40,0) gap shift from curvature = -6.9 meV
(41,0) gap shift from curvature = 5.1 meV
relative permittivity (rough) = 4
Coulomb scale at distance d = 0.240 eV
Coulomb scale / gap = 0.41
thermal energy at 300 K = 25.85 meV
parabola energy at true kinetic energy kT = 26.99 meV
parabola excess at kT = 4.4 %
parabola energy at true kinetic energy 0.1 eV = 0.1171 eV
parabola excess at 0.1 eV = 17.1 %
done: every assertion held
```
